# Fundamental Gap, Derivative Discontinuity and Semilocal Schottky Barriers: a numerical check

```python
# Result under test: fundamental gap I - A = Kohn-Sham gap + Delta_xc, where
# Delta_xc is the jump of the exchange-correlation potential at integer N.
# I, A: ionisation energy and electron affinity. Consequence: barriers read
# from semilocal bands sum to the semilocal gap, not to the fundamental gap.
# Phi_n, Phi_p: electron and hole barriers of a metal-semiconductor contact.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# ---------- Exact two-site Hubbard system, energies in hartree ----------
hop, U_int, w_ext = 0.1, 0.4, 0.3   # site potentials are +w/2 and -w/2
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


c = [annihilator(j) for j in range(4)]   # 1 up, 1 down, 2 up, 2 down
num = [op.T @ op for op in c]
hopping = sum(c[s].T @ c[s + 2] + c[s + 2].T @ c[s] for s in (0, 1))
double_occ = num[0] @ num[1] + num[2] @ num[3]
imbalance_op = num[0] + num[1] - num[2] - num[3]
total_number = np.rint(np.diag(sum(num))).astype(int)


def ground(M, w, U):
    """Ground energy and site imbalance n1-n2 with M electrons."""
    idx = np.where(total_number == M)[0]
    H = -hop * hopping + U * double_occ + 0.5 * w * imbalance_op
    energy, vec = np.linalg.eigh(H[np.ix_(idx, idx)])
    g = vec[:, 0]
    return energy[0], g @ imbalance_op[np.ix_(idx, idx)] @ g


def ensemble(N, w, U):
    M = int(np.floor(N))
    f = N - M
    low, high = ground(M, w, U), ground(M + 1, w, U)
    return tuple((1 - f) * a + f * b for a, b in zip(low, high))


def universal(n1, n2, U):
    """Legendre transform: F for U > 0, T_s for U = 0; also the potential."""
    N, diff = n1 + n2, n1 - n2
    w = brentq(lambda x: ensemble(N, x, U)[1] - diff, -40, 40, xtol=1e-13)
    return ensemble(N, w, U)[0] - 0.5 * w * diff, w


def exc(n):
    hartree = 0.5 * U_int * (n[0]**2 + n[1]**2)
    return universal(*n, U_int)[0] - universal(*n, 0.0)[0] - hartree


def density(N):
    diff = ensemble(N, w_ext, U_int)[1]
    return np.array([(N + diff) / 2, (N - diff) / 2])


def vxc_at(N, h=1e-4):
    n = density(N)
    return np.array([(exc(n + h * e) - exc(n - h * e)) / (2 * h)
                     for e in np.eye(2)])


def vxc_limit(side, step=5e-4):
    return 2 * vxc_at(2 + side * step) - vxc_at(2 + 2 * side * step)


E1, E2, E3 = [ground(M, w_ext, U_int)[0] for M in (1, 2, 3)]
ion, aff = E1 - E2, E2 - E3
assert ion > aff
n_two = density(2.0)
vxc_minus, vxc_plus = vxc_limit(-1), vxc_limit(+1)
jump = vxc_plus - vxc_minus


def ks_levels(vxc):
    v = np.array([0.5, -0.5]) * w_ext + U_int * n_two + vxc
    return np.linalg.eigvalsh(np.diag(v) - hop * np.array([[0, 1], [1, 0]]))


levels_minus, levels_plus = ks_levels(vxc_minus), ks_levels(vxc_plus)
w_ks = universal(*n_two, 0.0)[1]
ks_gap = 2 * np.hypot(hop, w_ks / 2)
delta_xc = jump.mean()
assert abs(jump[0] - jump[1]) < 1e-5
assert abs(levels_minus[1] - levels_minus[0] - ks_gap) < 1e-5
assert abs(levels_minus[0] + ion) < 1e-5
assert abs(levels_plus[1] + aff) < 1e-5
assert abs(ion - aff - ks_gap - delta_xc) < 1e-5
assert delta_xc > 0.01

# ---------- Bulk limit of a smooth local functional, hartree ----------
# Ionic ring, two sites per cell, energy per site U n^2/2 - c_x n^(4/3).
ring_t, ring_d, ring_U, ring_cx = 0.1, 0.15, 0.2, 0.1


def ring_energy(cells, extra):
    """Self-consistent energy and KS gap with 2*cells + extra electrons."""
    k = 2 * np.pi * np.arange(cells) / cells
    tk2 = 2 * ring_t**2 * (1 + np.cos(k))
    edge = cells // 2
    occ_low, occ_high = np.full(cells, 2.0), np.zeros(cells)
    if extra > 0:
        occ_high[edge] = extra
    else:
        occ_low[edge] += extra

    def site_density(x):
        e = np.sqrt(x * x / 4 + tk2)
        low_A = 0.5 * (1 - x / (2 * e))
        nA = np.sum(occ_low * low_A + occ_high * (1 - low_A)) / cells
        return nA, 2 + extra / cells - nA, e

    def potential(n):
        return ring_U * n - 4 * ring_cx / 3 * n**(1 / 3)

    def residual(x):
        nA, nB, _ = site_density(x)
        return x - 2 * ring_d - potential(nA) + potential(nB)

    x = brentq(residual, 1e-6, 5, xtol=1e-14)
    nA, nB, e = site_density(x)
    kinetic = np.sum((occ_high - occ_low) * e) - cells * x / 2 * (nA - nB)
    local = sum(ring_U * n * n / 2 - ring_cx * n**(4 / 3) for n in (nA, nB))
    return kinetic + cells * (ring_d * (nA - nB) + local), x


ring_sizes = (50, 200, 800)
ring_errors = []
for cells in ring_sizes:
    neutral, ring_gap = ring_energy(cells, 0)
    total_gap = (ring_energy(cells, 1)[0] + ring_energy(cells, -1)[0]
                 - 2 * neutral)
    ring_errors.append(total_gap - ring_gap)
assert abs(ring_errors[0] / ring_errors[1] - 4) < 0.2
assert abs(ring_errors[1] / ring_errors[2] - 4) < 0.1
assert abs(ring_errors[2]) < 0.01 * ring_gap

# ---------- Contact barriers, energies in eV ----------
gap, gap_sl, delta_v = 1.1, 0.6, 0.1
deficit = gap - gap_sl
delta_c = deficit - delta_v
contacts = []
for phi_p_sl in (0.35, 0.70):
    phi_n_sl = gap_sl - phi_p_sl
    contacts.append((phi_n_sl, phi_p_sl, phi_n_sl + delta_c,
                     phi_p_sl + delta_v))

# ---------- Gap states and spurious filling in a two-band chain ----------
chain_t = 1.0   # eV


def gap_state_decay(half_gap, energy):
    """Decay rate per site of the density of states beside a metal chain."""
    size = 200
    H = np.diag(half_gap * (-1.0)**np.arange(size)).astype(complex)
    H -= chain_t * (np.eye(size, k=1) + np.eye(size, k=-1))
    H[0, 0] += (energy - 1j * np.sqrt(4 * chain_t**2 - energy**2)) / 2
    G = np.linalg.inv(energy * np.eye(size) - H)
    ldos = -np.diag(G).imag / np.pi
    return np.log(ldos[20] / ldos[30]) / 10


for half_gap in (gap / 2, gap_sl / 2):
    for energy in (0.0, 0.1):
        rate = 2 * np.arcsinh(np.sqrt(half_gap**2 - energy**2)
                              / (2 * chain_t))
        assert abs(gap_state_decay(half_gap, energy) / rate - 1) < 1e-5
tail_full = 1 / gap_state_decay(gap / 2, 0.0)
tail_sl = 1 / gap_state_decay(gap_sl / 2, 0.0)
assert tail_sl > tail_full


def interior_excess(edge_v, edge_c, fermi):
    """Extra electrons per cell deep in a chain joined to a metal chain."""
    metal, semi = 400, 1200
    onsite = np.zeros(metal + semi)
    onsite[metal:] = ((edge_c + edge_v) / 2
                      + (edge_c - edge_v) / 2 * (-1.0)**np.arange(semi))
    e, vec = eigh_tridiagonal(onsite, -chain_t * np.ones(metal + semi - 1))
    window = slice(metal + 400, metal + 800)
    return 2 * np.sum(vec[window][:, e < fermi]**2) / 200 - 2


edge = gap_sl / 2
fermi = -edge + contacts[1][1]
excess_sl = interior_excess(-edge, edge, fermi)
excess_full = interior_excess(-edge - delta_v, edge + delta_c, fermi)
q_fermi = np.arcsin(np.sqrt(fermi**2 - edge**2) / (2 * chain_t))
excess_bulk = 4 * q_fermi / np.pi
assert abs(excess_sl - excess_bulk) < 0.01   # finite-length level spacing
assert abs(excess_full) < 1e-8

# ---------- Thermionic current on a (100) silicon face, 300 K ----------
T, m_long, m_trans, eps_r, doping_cm3 = 300.0, 0.92, 0.19, 11.7, 1e16
q, hbar, m0 = const.e, const.hbar, const.m_e
kT_J = const.k * T
kT = kT_J / q


def gauss(m):
    return quad(lambda u: np.exp(-u * u / (2 * m)), -np.inf, np.inf)[0]


def flux(m):
    return quad(lambda u: u / m * np.exp(-u * u / (2 * m)), 0, np.inf)[0]


valleys = [(2, m_long, m_trans, m_trans), (4, m_trans, m_long, m_trans)]
k_scale = np.sqrt(kT_J * m0) / hbar
prefactor = (q * 2 / (2 * np.pi)**3 * k_scale**3 * np.sqrt(kT_J / m0)
             * sum(g * flux(a) * gauss(b) * gauss(d)
                   for g, a, b, d in valleys)) * 1e-4   # A/cm2
richardson = 4 * np.pi * q * m0 * const.k**2 / const.h**3 * 1e-4
mass_factor = 2 * m_trans + 4 * np.sqrt(m_long * m_trans)
assert abs(prefactor / (richardson * mass_factor * T**2) - 1) < 1e-6
phi_n_sl, phi_p_sl, phi_n, phi_p = contacts[0]
J_sl, J_full = [prefactor * np.exp(-p / kT) for p in (phi_n_sl, phi_n)]
rho_sl, rho_full = kT / J_sl, kT / J_full

# ---------- Sizes of neglected effects for the first contact ----------
Nc = (2 / (2 * np.pi)**3 * k_scale**3
      * sum(g * gauss(a) * gauss(b) * gauss(d) for g, a, b, d in valleys))
Nc_closed = (12 * np.sqrt(m_long * m_trans**2)
             * (m0 * kT_J / (2 * np.pi * hbar**2))**1.5)
assert abs(Nc / Nc_closed - 1) < 1e-6
Nd, eps = doping_cm3 * 1e6, eps_r * const.epsilon_0
bending = phi_n - kT * np.log(Nc / Nd)
field = np.sqrt(2 * q * Nd * bending / eps)
image = minimize_scalar(
    lambda x: q / (16 * np.pi * eps * x * 1e-9) + field * x * 1e-9,
    bounds=(0.1, 100), method="bounded", options={"xatol": 1e-7}).fun
assert abs(image - np.sqrt(q * field / (4 * np.pi * eps))) < 1e-7
E00 = hbar / 2 * np.sqrt(Nd / (m_trans * m0 * eps))
width = np.sqrt(2 * eps * bending / (q * Nd))


def emission_exponent(e):
    """Boltzmann plus WKB exponent at fraction e of a parabolic barrier."""
    path = quad(lambda s: np.sqrt(max((1 - s)**2 - e, 0.0)),
                0, 1 - np.sqrt(e), epsabs=1e-13)[0]
    wave = np.sqrt(2 * m_trans * m0 * q * bending) / hbar
    return bending * e / kT + 2 * wave * width * path


best = minimize_scalar(emission_exponent, bounds=(0.9, 1 - 1e-9),
                       method="bounded", options={"xatol": 1e-9})
tunnel_shift = bending - kT * best.fun
E0 = E00 / np.tanh(E00 / kT)
assert abs(tunnel_shift - bending * (1 - kT / E0)) < 1e-6
zero_point, phonon_T, spin_orbit = 0.06, 400.0, 0.044
lattice_shift = zero_point * (1 + 2 / np.expm1(phonon_T / T))
so_shift = spin_orbit / 3

# ---------- Numbers for the text ----------
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
print(f"Two-site t, U, w: {hop}, {U_int}, {w_ext} Ha")
print(f"E(1), E(2), E(3): {E1:.6f}, {E2:.6f}, {E3:.6f} Ha")
print(f"Site occupations at N=2: {n_two[0]:.6f}, {n_two[1]:.6f} electrons")
print(f"I, A: {ion:.6f}, {aff:.6f} Ha")
print(f"Fundamental gap: {ion-aff:.6f} Ha = {(ion-aff)*hartree_eV:.3f} eV")
print(f"KS site-potential difference: {w_ks:.6f} Ha")
print(f"KS gap: {ks_gap:.6f} Ha = {ks_gap*hartree_eV:.3f} eV")
print(f"v_xc below N=2, sites 1,2: {vxc_minus[0]:.6f}, {vxc_minus[1]:.6f} Ha")
print(f"v_xc above N=2, sites 1,2: {vxc_plus[0]:.6f}, {vxc_plus[1]:.6f} Ha")
print(f"Delta_xc: {delta_xc:.6f} Ha = {delta_xc*hartree_eV:.3f} eV")
print(f"KS levels below N=2: {levels_minus[0]:.6f}, {levels_minus[1]:.6f} Ha")
print(f"KS levels above N=2: {levels_plus[0]:.6f}, {levels_plus[1]:.6f} Ha")
print(f"Ring t, d, U, c_x: {ring_t}, {ring_d}, {ring_U}, {ring_cx} Ha")
print(f"Ring KS gap: {ring_gap:.6f} Ha")
for cells, error in zip(ring_sizes, ring_errors):
    print(f"Ring {cells} cells, total-energy minus KS gap: {error:.3e} Ha")
print(f"Rough gap, semilocal gap: {gap:.2f}, {gap_sl:.2f} eV")
print(f"Barrier-sum deficit D: {deficit:.2f} eV")
print(f"Assumed delta_v, resulting delta_c: {delta_v:.2f}, {delta_c:.2f} eV")
for label, values in zip(("first", "second"), contacts):
    print(f"{label} contact semilocal Phi_n, Phi_p: "
          f"{values[0]:.2f}, {values[1]:.2f} eV")
    print(f"{label} contact corrected Phi_n, Phi_p: "
          f"{values[2]:.2f}, {values[3]:.2f} eV")
print(f"Chain hopping: {chain_t:.1f} eV")
print(f"Midgap density tail, full gap: {tail_full:.3f} sites")
print(f"Midgap density tail, semilocal gap: {tail_sl:.3f} sites")
print(f"Tail-length ratio: {tail_sl/tail_full:.3f} (no unit)")
print(f"Second-contact chain Fermi level: {fermi:.2f} eV from SL midgap")
print(f"Interior excess, semilocal edges: {excess_sl:.4f} electrons/cell")
print(f"Interior excess, bulk-band formula: {excess_bulk:.4f} electrons/cell")
print(f"Interior excess below 1e-8 with corrected edges: "
      f"{abs(excess_full) < 1e-8}")
print(f"Temperature, kT: {T:.0f} K, {kT:.5f} eV")
print(f"Silicon masses long., trans.: {m_long}, {m_trans} m_e (rough)")
print(f"Free-electron Richardson constant: {richardson:.2f} A/cm2/K2")
print(f"(100) valley mass factor: {mass_factor:.3f} (no unit)")
print(f"First contact J0, semilocal Phi_n: {J_sl:.3e} A/cm2")
print(f"First contact J0, corrected Phi_n: {J_full:.3e} A/cm2")
print(f"Saturation-current ratio: {J_sl/J_full:.3e} (no unit)")
print(f"Contact resistivity, semilocal: {rho_sl:.3e} ohm cm2")
print(f"Contact resistivity, corrected: {rho_full:.3e} ohm cm2")
print(f"Doping, relative permittivity: {doping_cm3:.1e} cm^-3, {eps_r}")
print(f"Nc: {Nc*1e-6:.3e} cm^-3; Nd/Nc: {Nd/Nc:.2e}")
print(f"Band bending, depletion width: {bending:.3f} eV, {width*1e9:.1f} nm")
print(f"Peak depletion field: {field*1e-8:.4f} MV/cm")
print(f"Image-force lowering: {image:.4f} eV")
print(f"Tunnelling energy E00: {E00*1e3:.3f} meV")
print(f"Tunnelling exponent shift, best energy: {tunnel_shift*1e3:.3f} meV")
print(f"Rough zero-point shift, phonon scale: {zero_point} eV, {phonon_T} K")
print(f"Lattice-vibration gap reduction: {lattice_shift:.3f} eV")
print(f"Rough spin-orbit splitting: {spin_orbit:.3f} eV")
print(f"Spin-orbit rise of valence edge: {so_shift:.4f} eV")
print("every check passed")
```

It prints:

```
Two-site t, U, w: 0.1, 0.4, 0.3 Ha
E(1), E(2), E(3): -0.180278, -0.116757, 0.219722 Ha
Site occupations at N=2: 0.728164, 1.271836 electrons
I, A: -0.063521, -0.336479 Ha
Fundamental gap: 0.272958 Ha = 7.428 eV
KS site-potential difference: 0.056495 Ha
KS gap: 0.207826 Ha = 5.655 eV
v_xc below N=2, sites 1,2: -0.245584, -0.219548 Ha
v_xc above N=2, sites 1,2: -0.180452, -0.154416 Ha
Delta_xc: 0.065132 Ha = 1.772 eV
KS levels below N=2: 0.063521, 0.271347 Ha
KS levels above N=2: 0.128653, 0.336479 Ha
Ring t, d, U, c_x: 0.1, 0.15, 0.2, 0.1 Ha
Ring KS gap: 0.138117 Ha
Ring 50 cells, total-energy minus KS gap: 2.356e-03 Ha
Ring 200 cells, total-energy minus KS gap: 5.881e-04 Ha
Ring 800 cells, total-energy minus KS gap: 1.470e-04 Ha
Rough gap, semilocal gap: 1.10, 0.60 eV
Barrier-sum deficit D: 0.50 eV
Assumed delta_v, resulting delta_c: 0.10, 0.40 eV
first contact semilocal Phi_n, Phi_p: 0.25, 0.35 eV
first contact corrected Phi_n, Phi_p: 0.65, 0.45 eV
second contact semilocal Phi_n, Phi_p: -0.10, 0.70 eV
second contact corrected Phi_n, Phi_p: 0.30, 0.80 eV
Chain hopping: 1.0 eV
Midgap density tail, full gap: 1.841 sites
Midgap density tail, semilocal gap: 3.346 sites
Tail-length ratio: 1.818 (no unit)
Second-contact chain Fermi level: 0.40 eV from SL midgap
Interior excess, semilocal edges: 0.1681 electrons/cell
Interior excess, bulk-band formula: 0.1689 electrons/cell
Interior excess below 1e-8 with corrected edges: True
Temperature, kT: 300 K, 0.02585 eV
Silicon masses long., trans.: 0.92, 0.19 m_e (rough)
Free-electron Richardson constant: 120.17 A/cm2/K2
(100) valley mass factor: 2.052 (no unit)
First contact J0, semilocal Phi_n: 1.401e+03 A/cm2
First contact J0, corrected Phi_n: 2.672e-04 A/cm2
Saturation-current ratio: 5.245e+06 (no unit)
Contact resistivity, semilocal: 1.845e-05 ohm cm2
Contact resistivity, corrected: 9.676e+01 ohm cm2
Doping, relative permittivity: 1.0e+16 cm^-3, 11.7
Nc: 2.744e+19 cm^-3; Nd/Nc: 3.64e-04
Band bending, depletion width: 0.445 eV, 240.0 nm
Peak depletion field: 0.0371 MV/cm
Image-force lowering: 0.0214 eV
Tunnelling energy E00: 1.245 meV
Tunnelling exponent shift, best energy: 0.344 meV
Rough zero-point shift, phonon scale: 0.06 eV, 400.0 K
Lattice-vibration gap reduction: 0.103 eV
Rough spin-orbit splitting: 0.044 eV
Spin-orbit rise of valence edge: 0.0147 eV
every check passed
```
